# Fick matrix and diffusion eigenvalues of an equimolar ternary gas: verification in Python

```python
"""Ternary Maxwell-Stefan diffusion in an ideal gas at uniform T and p.

Result under test: for mole fractions 1/3 and pair diffusivities
D12=1, D13=2, D23=3 the molar-frame Fick matrix (component 3 eliminated) is
[[5/3, 1/2], [2/3, 2]], with eigenvalues (11 -+ sqrt(13))/6.
Symbols: x mole fractions, J molar fluxes divided by total concentration c,
B reduced friction matrix, F Fick matrix (J = -F grad x),
G Hessian of the ideal mixing free energy over kT, L = F G^-1 (Onsager).
Example units: cm, s, K, Torr.
"""
import numpy as np
import sympy as sp
from scipy import constants as const
from scipy.integrate import solve_ivp
from scipy.linalg import expm, logm
from scipy.optimize import fsolve

PAIRS = (1.0, 2.0, 3.0)          # D12, D13, D23 in cm2/s
X_EQ = np.ones(3) / 3


def inverse_pairs(pairs):
    """Symmetric table of 1/D_ij with zero diagonal."""
    d12, d13, d23 = pairs
    return np.array([[0, 1/d12, 1/d13], [1/d12, 0, 1/d23], [1/d13, 1/d23, 0]])


def friction(x, pairs):
    """Full singular 3x3 matrix M in M J = -grad x; x has shape (..., 3)."""
    w = inverse_pairs(pairs)
    diagonal = x @ w
    return diagonal[..., :, None] * np.eye(3) - x[..., :, None] * w


def direct_flux(x, grad, pairs=PAIRS):
    """Solve all three force balances together with sum J = 0."""
    matrix = friction(x, pairs) + np.ones((3, 3))
    return np.linalg.solve(matrix, -grad[..., None])[..., 0]


def direct_fick(x, pairs=PAIRS, gone=2):
    """Fick matrix read off from fluxes produced by unit gradients."""
    kept = [i for i in range(3) if i != gone]
    columns = []
    for k in kept:
        grad = np.zeros(3)
        grad[k], grad[gone] = 1.0, -1.0
        columns.append(-direct_flux(x, grad, pairs)[kept])
    return np.array(columns).T


def formula_fick(x, pairs):
    d12, d13, d23 = pairs
    s = x[0]*d23 + x[1]*d13 + x[2]*d12
    return np.array([
        [d13*(x[0]*d23 + (1-x[0])*d12), x[0]*d23*(d13-d12)],
        [x[1]*d13*(d23-d12), d23*(x[1]*d13 + (1-x[1])*d12)]]) / s


# Exact reduction and inversion
third = sp.Rational(1, 3)
j1, j2 = sp.symbols("j1 j2")
j = [j1, j2, -j1-j2]
d_exact = {(0, 1): 1, (0, 2): 2, (1, 2): 3}
balances = [sum(third*(j[i]-j[k])/d_exact[tuple(sorted((i, k)))]
                for k in range(3) if k != i) for i in range(2)]
B = sp.Matrix(balances).jacobian([j1, j2])
F_exact = B.inv()
F = np.array(F_exact.tolist(), dtype=float)
claimed = sp.Matrix([[sp.Rational(5, 3), sp.Rational(1, 2)],
                     [sp.Rational(2, 3), 2]])
assert F_exact == claimed
eig = np.sort(np.linalg.eigvals(F).real)
assert np.allclose(eig, [(11-np.sqrt(13))/6, (11+np.sqrt(13))/6], atol=1e-12)
assert np.allclose(direct_fick(X_EQ), F, atol=1e-12)
F_other = direct_fick(X_EQ, gone=0)
assert np.allclose(np.sort(np.linalg.eigvals(F_other).real), eig, atol=1e-12)
assert not np.allclose(F_other, F, atol=0.1)

# Hessian of the ideal free energy, by differentiation
a, b = sp.symbols("a b", positive=True)
free_energy = a*sp.log(a) + b*sp.log(b) + (1-a-b)*sp.log(1-a-b)
hessian = sp.lambdify((a, b), sp.hessian(free_energy, (a, b)), "numpy")
G = np.array(hessian(1/3, 1/3), dtype=float)
L = F @ np.linalg.inv(G)

# General formula, Onsager symmetry and eigenvalue bounds on random cases
rng = np.random.default_rng(7)
for _ in range(200):
    x = rng.dirichlet([3, 3, 3])
    pairs = rng.uniform(0.3, 5.0, 3)
    measured = direct_fick(x, pairs)
    assert np.allclose(measured, formula_fick(x, pairs), rtol=1e-8, atol=1e-9)
    assert np.allclose(friction(x, pairs) @ x, 0, atol=1e-12)
    onsager = measured @ np.linalg.inv(np.array(hessian(x[0], x[1]), float))
    assert abs(onsager[0, 1] - onsager[1, 0]) < 1e-8
    assert np.linalg.eigvalsh((onsager + onsager.T)/2).min() > 0
    values = np.linalg.eigvals(measured)
    assert np.abs(np.imag(values)).max() < 1e-6
    assert values.real.min() > pairs.min() - 1e-6
    assert values.real.max() < pairs.max() + 1e-6

# Three fluids with inertia relax to the same molar-frame fluxes
masses = np.array([3.0, 2.0, 0.5])
grad_test = np.array([0.2, -0.5, 0.3])
weights = inverse_pairs(PAIRS)


def accelerate(t, v):
    drag = np.array([sum(X_EQ[i]*X_EQ[k]*weights[i, k]*(v[i]-v[k])
                         for k in range(3)) for i in range(3)])
    return (-grad_test - drag) / (masses*X_EQ)


run = solve_ivp(accelerate, (0, 200), np.zeros(3), method="LSODA",
                rtol=1e-9, atol=1e-11)
v_end = run.y[:, -1]
flux_relaxed = X_EQ * (v_end - X_EQ @ v_end)
assert np.allclose(flux_relaxed[:2], -F @ grad_test[:2], atol=1e-6)

# Nonlinear diffusion in a closed unit box: recover F from decay
cells = 40
step = 1.0 / cells
mode = np.cos(np.pi * (np.arange(cells) + 0.5) * step)


def box_rate(t, y):
    first_two = y.reshape(2, cells)
    x = np.vstack([first_two, 1 - first_two.sum(axis=0)]).T
    flux = direct_flux((x[1:] + x[:-1])/2, np.diff(x, axis=0)/step)[:, :2]
    padded = np.vstack([np.zeros(2), flux, np.zeros(2)])
    return (-np.diff(padded, axis=0)/step).T.ravel()


amplitude, duration = 1e-3, 0.05
propagator = np.zeros((2, 2))
for k in range(2):
    start = np.full((2, cells), 1/3)
    start[k] += amplitude * mode
    run = solve_ivp(box_rate, (0, duration), start.ravel(), method="BDF",
                    rtol=1e-7, atol=1e-10)
    assert run.success
    end = run.y[:, -1].reshape(2, cells) - 1/3
    propagator[:, k] = 2*(end @ mode)/cells/amplitude
F_decay = -np.real(logm(propagator)) / (np.pi**2 * duration)
eig_decay = np.sort(np.linalg.eigvals(F_decay).real)
# the grid error of the lowest mode is about 5e-4
assert np.allclose(F_decay, F, atol=4e-3)
assert np.allclose(eig_decay, eig, rtol=2e-3)

# Coupled transport: osmotic flow, barrier and uphill flow of component 1
barrier = -F[0, 1] / F[0, 0]
g2 = -0.1
assert direct_flux(X_EQ, np.array([0, g2, -g2]))[0] > 0.01
g1 = barrier * g2
assert abs(direct_flux(X_EQ, np.array([g1, g2, -g1-g2]))[0]) < 1e-12
grad_up = np.array([0.01, g2, -0.01-g2])
flux_up = direct_flux(X_EQ, grad_up)
assert flux_up[0] * grad_up[0] > 0
entropy = -np.sum(flux_up * grad_up / X_EQ)
v = flux_up / X_EQ
dissipation = sum(X_EQ[i]*X_EQ[k]*weights[i, k]*(v[i]-v[k])**2
                  for i in range(3) for k in range(i))
assert entropy > 0 and np.isclose(entropy, dissipation, rtol=1e-10)

# Worked film
temperature, pressure_torr, thickness, drop = 1000.0, 760.0, 1.0, 0.1
density = pressure_torr*const.torr/(const.k*temperature)*1e-6   # cm^-3
flux_linear = direct_flux(X_EQ, np.array([0, -drop, drop])/thickness)


def finite_film_flux(x2_drop):
    """Fluxes with the composition dependence kept through the film."""
    left = X_EQ + np.array([0, x2_drop/2, -x2_drop/2])
    right = X_EQ - np.array([0, x2_drop/2, -x2_drop/2])

    def mismatch(two):
        f = np.array([two[0], two[1], -two[0]-two[1]])
        matrix = -f[:, None]*weights + np.diag(weights @ f)
        return (expm(matrix*thickness) @ left - right)[:2]

    guess = -F @ np.array([0, -x2_drop])/thickness
    answer, info, flag, message = fsolve(mismatch, guess, xtol=1e-13,
                                         full_output=True)
    assert np.abs(mismatch(answer)).max() < 1e-11
    return answer


def relative_error(x2_drop):
    linear = -F @ np.array([0, -x2_drop])/thickness
    return np.abs(finite_film_flux(x2_drop)/linear - 1)


film_error = relative_error(drop)
order_ratio = np.linalg.norm(relative_error(2*drop))/np.linalg.norm(film_error)
assert 3.6 < order_ratio < 4.4
assert film_error.max() < 0.05
times = thickness**2/(np.pi**2*eig)

# Rough sizes of neglected effects
diameter_nm, soret, delta_t = 0.35, 0.2, 50.0
exponent, viscosity = 1.75, 1.0
diameter = diameter_nm*1e-7
free_path = 1/(np.sqrt(2)*np.pi*diameter**2*density)
excluded = density*2*np.pi*diameter**3/3
thermal = soret*(1/3)*(2/3)*(delta_t/temperature)/drop
hot, cold = temperature+delta_t/2, temperature-delta_t/2
d_variation = (hot/cold)**exponent - 1
density_contrast = 3*drop + delta_t/temperature
rayleigh = const.g*100*density_contrast*thickness**3/(viscosity*eig[0])
assert free_path/thickness < 1e-3 and excluded < 1e-2

print("Pair diffusivities D12, D13, D23 (cm2/s):", *PAIRS)
print("Reduced friction matrix B (s/cm2):", B.tolist())
print("det B (s2/cm4):", B.det())
print("Fick matrix F, component 3 eliminated (cm2/s):", F_exact.tolist())
print("Trace (cm2/s), determinant (cm4/s2):", F_exact.trace(), F_exact.det())
print("Eigenvalues (cm2/s): %.6f %.6f" % tuple(eig))
print("Eigenvalues (angstrom2/ps): %.1f %.1f" % tuple(eig*1e16/1e12))
print("Eigenvector ratios dx2/dx1: %.4f %.4f" % tuple((eig-F[0, 0])/F[0, 1]))
print("Fick matrix, component 1 eliminated (cm2/s):",
      np.round(F_other, 6).tolist())
print("Hessian G (dimensionless):", np.round(G, 6).tolist())
print("Onsager matrix L (cm2/s):", np.round(L, 6).tolist())
print("Fick matrix from box decay (cm2/s):", np.round(F_decay, 4).tolist())
print("Eigenvalues from box decay (cm2/s): %.4f %.4f" % tuple(eig_decay))
print("Barrier ratio grad x1/grad x2: %.4f" % barrier)
print("Uphill case grad x1, x2, x3 (1/cm):", np.round(grad_up, 4).tolist())
print("Uphill case J/c (cm/s):", np.round(flux_up, 6).tolist())
print("Uphill case entropy production/(c k_B) (1/s): %.6f" % entropy)
print("Film temperature (K), pressure (Torr):", temperature, pressure_torr)
print("Film thickness (cm), drop of x2:", thickness, drop)
print("Number density (cm^-3): %.4e" % density)
print("Film J/c, components 1,2,3 (cm/s):", np.round(flux_linear, 6).tolist())
print("Film particle fluxes (cm^-2 s^-1): %.3e %.3e %.3e"
      % tuple(flux_linear*density))
print("Closed-layer relaxation times, slow and fast (s): %.4f %.4f"
      % tuple(times))
print("Flux error from constant F, components 1,2 (%%): %.3f %.3f"
      % tuple(100*film_error))
print("Error growth when the drop doubles: %.3f" % order_ratio)
print("Rough molecular diameter (nm):", diameter_nm)
print("Mean free path (nm): %.0f" % (free_path*1e7))
print("Mean free path / film thickness: %.1e" % (free_path/thickness))
print("Excluded-volume correction (%%): %.3f" % (100*excluded))
print("Rough thermal diffusion factor:", soret)
print("Rough temperature difference (K):", delta_t)
print("Thermal diffusion / composition drive (%%): %.2f" % (100*thermal))
print("Rough temperature exponent of D:", exponent)
print("Variation of D across the film (%%): %.1f" % (100*d_variation))
print("Rough kinematic viscosity (cm2/s):", viscosity)
print("Upper estimate of density contrast: %.2f" % density_contrast)
print("Rayleigh number, upper estimate: %.0f" % rayleigh)
print("finished without a failed check")
```

Running it gives:

```
Pair diffusivities D12, D13, D23 (cm2/s): 1.0 2.0 3.0
Reduced friction matrix B (s/cm2): [[2/3, -1/6], [-2/9, 5/9]]
det B (s2/cm4): 1/3
Fick matrix F, component 3 eliminated (cm2/s): [[5/3, 1/2], [2/3, 2]]
Trace (cm2/s), determinant (cm4/s2): 11/3 3
Eigenvalues (cm2/s): 1.232408 2.434259
Eigenvalues (angstrom2/ps): 12324.1 24342.6
Eigenvector ratios dx2/dx1: -0.8685 1.5352
Fick matrix, component 1 eliminated (cm2/s): [[1.333333, -0.666667], [-0.166667, 2.333333]]
Hessian G (dimensionless): [[6.0, 3.0], [3.0, 6.0]]
Onsager matrix L (cm2/s): [[0.314815, -0.074074], [-0.074074, 0.37037]]
Fick matrix from box decay (cm2/s): [[1.666, 0.5], [0.6666, 1.9995]]
Eigenvalues from box decay (cm2/s): 1.2318 2.4337
Barrier ratio grad x1/grad x2: -0.3000
Uphill case grad x1, x2, x3 (1/cm): [0.01, -0.1, 0.09]
Uphill case J/c (cm/s): [0.033333, 0.193333, -0.226667]
Uphill case entropy production/(c k_B) (1/s): 0.118200
Film temperature (K), pressure (Torr): 1000.0 760.0
Film thickness (cm), drop of x2: 1.0 0.1
Number density (cm^-3): 7.3389e+18
Film J/c, components 1,2,3 (cm/s): [0.05, 0.2, -0.25]
Film particle fluxes (cm^-2 s^-1): 3.669e+17 1.468e+18 -1.835e+18
Closed-layer relaxation times, slow and fast (s): 0.0822 0.0416
Flux error from constant F, components 1,2 (%): 0.056 0.028
Error growth when the drop doubles: 3.991
Rough molecular diameter (nm): 0.35
Mean free path (nm): 250
Mean free path / film thickness: 2.5e-05
Excluded-volume correction (%): 0.066
Rough thermal diffusion factor: 0.2
Rough temperature difference (K): 50.0
Thermal diffusion / composition drive (%): 2.22
Rough temperature exponent of D: 1.75
Variation of D across the film (%): 9.1
Rough kinematic viscosity (cm2/s): 1.0
Upper estimate of density contrast: 0.35
Rayleigh number, upper estimate: 279
finished without a failed check
```
